**Polarization sets of cubic LaAlO₃ and fluorite HfO₂ from formal charges**

The program tests the set $\mathbf P=(e/\Omega)\sum_j Z_j\mathbf r_j$ modulo $e\mathbf R/\Omega$, where $Z_j$ are formal charges, $\mathbf r_j$ ion positions, $\mathbf R$ lattice vectors and $\Omega$ the primitive volume. It moves ions to equivalent sites and asserts that every LaAlO₃ component found is half-odd in units of $e/a^2$, with $a$ the cube edge, while the HfO₂ values include the zero vector. A monovalent rock-salt control has zero among its components but no zero vector among the values found. Further assertions cover the Berry phase of a two-site chain, the mean field of finite films from Gauss's law, and a rigid 6° octahedral tilt in LaAlO₃. The output gives a half quantum of 55.5 μC/cm² for $a=0.38$ nm and a field of 26.1 MV/cm in an uncompensated LaAlO₃ film with relative permittivity 24. For a model hafnia distortion, the program asserts that the polarization followed along the path agrees with the sum of charge times displacement. That change is −96.6 μC/cm², whereas subtracting the folded end values gives −35.0 μC/cm². The cell edges, permittivity, gap, breakdown field, displacement and effective charge are rough inputs, not computed material properties.

## Verification by program

```python
"""Formal polarization sets of cubic LaAlO3 and fluorite HfO2.

Result under test: P = (e/volume) sum(Z*r), modulo e*R/volume, has all three
Cartesian components half-odd in e/a^2 for LaAlO3, and includes the zero vector
for HfO2. Z: formal ionic charge, r: ion position, R: lattice vector, a: cube
edge. Exact ion coordinates are integers in units of a/4.
"""
from itertools import permutations, product
import numpy as np
from scipy.constants import e, epsilon_0
from scipy.spatial.transform import Rotation

simple_cubic = 4 * np.eye(3, dtype=int)
face_centred = np.array([[0, 2, 2], [2, 0, 2], [2, 2, 0]])

crystals = {
    "LaAlO3": ([3, 3, -2, -2, -2],
               [[0, 0, 0], [2, 2, 2], [2, 2, 0], [2, 0, 2], [0, 2, 2]],
               simple_cubic),
    "HfO2": ([4, -2, -2],
             [[0, 0, 0], [1, 1, 1], [-1, -1, -1]], face_centred),
    "monovalent rock salt": ([1, -1], [[0, 0, 0], [2, 2, 2]], face_centred),
}


def is_lattice_vector(vectors, basis):
    coefficients = np.atleast_2d(vectors) @ np.linalg.inv(basis)
    return np.all(np.abs(coefficients - np.rint(coefficients)) < 1e-9, axis=1)


def equivalent_dipoles(charges, positions, basis):
    """Move every ion independently by nearby lattice vectors; sum Z*r."""
    translations = [(np.array(n) @ basis).tolist()
                    for n in product((-1, 0, 1), repeat=3)]
    sums = {(0, 0, 0)}
    for charge, site in zip(charges, positions):
        moves = {tuple(charge * (s + t) for s, t in zip(site, shift))
                 for shift in translations}
        sums = {(p[0] + m[0], p[1] + m[1], p[2] + m[2])
                for p in sums for m in moves}
    return np.array(sorted(sums))


# Polarization sets, in units of e/a^2, by enumeration of equivalent ions.
polarization = {}
base_value = {}
for name, (charges, positions, basis) in crystals.items():
    assert sum(charges) == 0
    volume = abs(np.linalg.det(basis)) / 64
    base_dipole = np.array(charges) @ np.array(positions)
    dipoles = equivalent_dipoles(charges, positions, basis)
    assert np.all(is_lattice_vector(dipoles - base_dipole, basis))
    polarization[name] = dipoles / (4 * volume)
    base_value[name] = base_dipole / (4 * volume)

lao_set = polarization["LaAlO3"]
hfo_set = polarization["HfO2"]
salt_set = polarization["monovalent rock salt"]
assert np.allclose(np.mod(lao_set, 1), 0.5)
assert np.any(np.all(np.abs(hfo_set) < 1e-9, axis=1))
assert not np.any(np.all(np.abs(salt_set) < 1e-9, axis=1))
assert np.any(np.abs(salt_set[:, 0]) < 1e-9)

# An alternative choice of one equivalent oxygen changes P by a quantum.
alternative_hfo = np.array([4, -2, -2]) @ np.array(
    [[0, 0, 0], [1, 1, 1], [3, 3, 3]])
assert is_lattice_vector(alternative_hfo, face_centred)[0]

# Which inversion-allowed classes survive all 48 cubic operations?
operations = []
for order in permutations(range(3)):
    for signs in product((-1, 1), repeat=3):
        operations.append(np.diag(signs) @ np.eye(3)[list(order)])


def count_cubic_classes(basis):
    count = 0
    for half in product((0, 0.5), repeat=3):
        vector = np.array(half) @ basis
        changes = np.array([op @ vector - vector for op in operations])
        count += int(np.all(is_lattice_vector(changes, basis)))
    return count


simple_classes = count_cubic_classes(simple_cubic)
fcc_classes = count_cubic_classes(face_centred)
assert simple_classes == 2 and fcc_classes == 2


# Berry phase of a cation-anion chain: cation at 0, anion at a/2.
def wannier_centre(left_hop, right_hop, half_gap=1.0, points=400):
    sites = np.array([0.0, 0.5])
    states = []
    for k in 2 * np.pi * np.arange(points) / points:
        hop = left_hop * np.exp(0.5j * k) + right_hop * np.exp(-0.5j * k)
        matrix = np.array([[half_gap, hop], [np.conj(hop), -half_gap]])
        states.append(np.linalg.eigh(matrix)[1][:, 0])
    states.append(np.exp(-2j * np.pi * sites) * states[0])
    overlap = 1.0 + 0j
    for first, second in zip(states[:-1], states[1:]):
        link = np.vdot(first, second)
        overlap *= link / abs(link)
    return (-np.angle(overlap) / (2 * np.pi)) % 1


symmetric_centres = [wannier_centre(t, t) for t in (0.0, 0.3, 1.0, 2.0)]
assert np.allclose(symmetric_centres, 0.5, atol=1e-6)
unequal_centre = wannier_centre(1.2, 0.8)
assert abs(unequal_centre - 0.5) > 0.01


# Gauss's law for a finite stack of charged atomic planes.
def film_polarization(charges, heights, step, area, layers, face_charge=0.0):
    z = np.concatenate([np.array(heights) + n * step for n in range(layers)])
    q = np.tile(np.array(charges, dtype=float), layers)
    z = np.append(z, [z.min(), z.max()])
    q = np.append(q, [-face_charge, face_charge])
    order = np.argsort(z, kind="stable")
    field = np.cumsum(q[order])[:-1] / area
    return -np.sum(field * np.diff(z[order])) / (layers * step)


lao_charges, lao_positions, _ = crystals["LaAlO3"]
hfo_charges, hfo_positions, _ = crystals["HfO2"]
lao_heights = np.array(lao_positions)[:, 2] / 4
hfo_heights = np.array(hfo_positions)[:, 2] / 4
lao_film = film_polarization(lao_charges, lao_heights, 1.0, 1.0, 200)
hfo_film = film_polarization(hfo_charges, hfo_heights, 0.5, 0.5, 200)
lao_compensated = film_polarization(
    lao_charges, lao_heights, 1.0, 1.0, 200, face_charge=0.5)
assert abs(lao_film - base_value["LaAlO3"][2]) < 1e-9
assert abs(hfo_film) < 1e-9
# End planes leave a remainder inversely proportional to film thickness.
assert abs(lao_compensated) < 0.005

# Tilted LaAlO3: two formula units, six oxygens rotated about one Al.
tilt_degrees = 6.0
doubled_basis = np.array([[1, 1, 0], [1, 0, 1], [0, 1, 1]])
al_site = np.array([0.5, 0.5, 0.5])
arms = 0.5 * np.vstack([np.eye(3), -np.eye(3)])
rotation = Rotation.from_rotvec(
    np.deg2rad(tilt_degrees) * np.ones(3) / np.sqrt(3))
oxygens = al_site + rotation.apply(arms)
cations = np.array([[0, 0, 0], [1, 0, 0], al_site, al_site + [1, 0, 0]])
tilted_dipole = 3 * cations.sum(axis=0) - 2 * oxygens.sum(axis=0)
tilted_class = np.mod(tilted_dipole @ np.linalg.inv(doubled_basis), 1)
assert np.allclose(tilted_class, 0.5)

# Rough model inputs and conversion to engineering units.
lao_edge_nm, hfo_edge_nm = 0.38, 0.51
relative_permittivity, gap_ev, breakdown_mv_cm = 24.0, 5.6, 3.0
lao_edge, hfo_edge = lao_edge_nm * 1e-9, hfo_edge_nm * 1e-9
lao_unit = 100 * e / lao_edge**2
hfo_unit = 100 * e / hfo_edge**2
half_quantum = abs(lao_film) * lao_unit
hfo_positive = hfo_set[:, 2][hfo_set[:, 2] > 1e-9]
hfo_ion_step = hfo_positive.min() * hfo_unit
hfo_volume = abs(np.linalg.det(face_centred)) / 64
hfo_axis_quantum = face_centred.max() / 4 / hfo_volume * hfo_unit
film_field = half_quantum / 100 / (epsilon_0 * relative_permittivity)
voltage_per_cell = film_field * lao_edge
cells_to_gap = gap_ev / voltage_per_cell
compensation_density = abs(lao_film) / lao_edge**2 / 1e4
larger_edge = 1.01 * lao_edge
edge_change = 100 * ((lao_edge / larger_edge)**2 - 1)

# Model hafnia switching: four of eight oxygens move through the cubic sites.
displacement_nm = 0.05
hf_sites = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
oxygen_sites = np.array(list(product((0.25, 0.75), repeat=3)))
moving = oxygen_sites[:, 0] < 0.5
folded = []
for shift in np.linspace(-displacement_nm, displacement_nm, 41) / hfo_edge_nm:
    heights = oxygen_sites[:, 2] + shift * moving
    folded.append((4 * hf_sites[:, 2].sum() - 2 * heights.sum()) % 1)
continuous = np.unwrap(folded, period=1.0)
switch_change = continuous[-1] - continuous[0]
folded_change = folded[-1] - folded[0]
expected_change = -2 * moving.sum() * 2 * displacement_nm / hfo_edge_nm
assert abs(switch_change - expected_change) < 1e-9
assert abs(folded_change - switch_change) > 0.5
effective_oxygen_charge = -2.5
effective_switch = switch_change * effective_oxygen_charge / -2

print("LaAlO3 P from listed sites (e/a^2):", base_value["LaAlO3"])
print("LaAlO3 components modulo 1 (e/a^2):", np.unique(np.mod(lao_set, 1)))
print("HfO2 P from listed sites (e/a^2):", base_value["HfO2"])
print("HfO2 P, alternative oxygen (e/a^2):", alternative_hfo)
print("Rock-salt control P (e/a^2):", base_value["monovalent rock salt"])
print("Cubic classes, simple cubic and fcc:", simple_classes, fcc_classes)
print("Wannier centres, equal hops 0,0.3,1,2 (a):",
      np.round(symmetric_centres, 4))
print(f"Wannier centre, hops 1.2 and 0.8: {unequal_centre:.4f} a")
print(f"LaAlO3 film P from Gauss law: {lao_film:.4f} e/a^2")
print(f"HfO2 film |P| from Gauss law: {abs(hfo_film):.4f} e/a^2")
print(f"Compensated 200-cell LaAlO3 film |P|: {abs(lao_compensated):.5f} e/a^2")
print(f"LaAlO3 edge, rough input: {lao_edge_nm:.2f} nm")
print(f"HfO2 edge, rough input: {hfo_edge_nm:.2f} nm")
print(f"LaAlO3 full quantum e/a^2: {lao_unit:.1f} uC/cm2")
print(f"LaAlO3 half quantum: {half_quantum:.1f} uC/cm2")
print(f"LaAlO3 half quantum, converted: {half_quantum / 100:.3f} C/m2")
print(f"HfO2 primitive axis-component spacing: {hfo_axis_quantum:.1f} uC/cm2")
print(f"HfO2 spacing from whole-ion moves: {hfo_ion_step:.1f} uC/cm2")
print(f"HfO2 conventional-cell quantum: {hfo_unit:.1f} uC/cm2")
print(f"LaAlO3 relative permittivity, rough: {relative_permittivity:.0f}")
print(f"LaAlO3 gap, rough: {gap_ev:.1f} eV")
print(f"Breakdown field, rough: {breakdown_mv_cm:.1f} MV/cm")
print(f"Uncompensated film field: {film_field / 1e8:.1f} MV/cm")
print(f"Film field / breakdown: {film_field / 1e8 / breakdown_mv_cm:.1f}")
print(f"Voltage per LaAlO3 cell: {voltage_per_cell:.2f} V")
print(f"Cells until voltage reaches gap: {cells_to_gap:.1f}")
print(f"Thickness at that point: {cells_to_gap * lao_edge_nm:.1f} nm")
print(f"Compensating carriers per face: {compensation_density:.2e} cm^-2")
print(f"Half-quantum change for 1% larger edge: {edge_change:.1f} %")
print(f"Tilt angle, rough: {tilt_degrees:.0f} degrees")
print("Tilted LaAlO3 dipole sum (e*a):", np.round(tilted_dipole, 4))
print("Tilted LaAlO3 class (doubled-cell quanta):", np.round(tilted_class, 4))
print(f"HfO2 oxygen displacement, rough: +/-{displacement_nm:.2f} nm")
print(f"Continuous switching change: {switch_change:.3f} e/a^2")
print(f"Continuous switching change: {switch_change * hfo_unit:.1f} uC/cm2")
print(f"Folded end-value difference: {folded_change * hfo_unit:.1f} uC/cm2")
print(f"Effective oxygen charge, rough: {effective_oxygen_charge:.1f} e")
print(f"Change with effective charge: {effective_switch * hfo_unit:.1f} uC/cm2")
print("tests ok")
```

Output:

```
LaAlO3 P from listed sites (e/a^2): [-0.5 -0.5 -0.5]
LaAlO3 components modulo 1 (e/a^2): [0.5 0.5 0.5 0.5 0.5 0.5 0.5 0.5 0.5 0.5 0.5 0.5 0.5 0.5]
HfO2 P from listed sites (e/a^2): [0. 0. 0.]
HfO2 P, alternative oxygen (e/a^2): [-8 -8 -8]
Rock-salt control P (e/a^2): [-2. -2. -2.]
Cubic classes, simple cubic and fcc: 2 2
Wannier centres, equal hops 0,0.3,1,2 (a): [0.5 0.5 0.5 0.5]
Wannier centre, hops 1.2 and 0.8: 0.4509 a
LaAlO3 film P from Gauss law: -0.5000 e/a^2
HfO2 film |P| from Gauss law: 0.0000 e/a^2
Compensated 200-cell LaAlO3 film |P|: 0.00125 e/a^2
LaAlO3 edge, rough input: 0.38 nm
HfO2 edge, rough input: 0.51 nm
LaAlO3 full quantum e/a^2: 111.0 uC/cm2
LaAlO3 half quantum: 55.5 uC/cm2
LaAlO3 half quantum, converted: 0.555 C/m2
HfO2 primitive axis-component spacing: 123.2 uC/cm2
HfO2 spacing from whole-ion moves: 246.4 uC/cm2
HfO2 conventional-cell quantum: 61.6 uC/cm2
LaAlO3 relative permittivity, rough: 24
LaAlO3 gap, rough: 5.6 eV
Breakdown field, rough: 3.0 MV/cm
Uncompensated film field: 26.1 MV/cm
Film field / breakdown: 8.7
Voltage per LaAlO3 cell: 0.99 V
Cells until voltage reaches gap: 5.6
Thickness at that point: 2.1 nm
Compensating carriers per face: 3.46e+14 cm^-2
Half-quantum change for 1% larger edge: -2.0 %
Tilt angle, rough: 6 degrees
Tilted LaAlO3 dipole sum (e*a): [ 3. -3. -3.]
Tilted LaAlO3 class (doubled-cell quanta): [0.5 0.5 0.5]
HfO2 oxygen displacement, rough: +/-0.05 nm
Continuous switching change: -1.569 e/a^2
Continuous switching change: -96.6 uC/cm2
Folded end-value difference: -35.0 uC/cm2
Effective oxygen charge, rough: -2.5 e
Change with effective charge: -120.8 uC/cm2
tests ok
```
